Truncation-Rod Intensity of a Semi-Infinite Layered Crystal and Its Growth Signal, part 2

A crystal fills the half-space below a flat surface, and we want the X-ray intensity along its specular rod, where the in-plane momentum transfer Q∥ is zero. Waves vary as exp[i(ωt − k·r)], and z points out of the crystal. Identical layers n = 0, 1, 2, … lie at z = −nd, with layer spacing d and surface-cell area A_c. The normal momentum transfer is q, and φ = qd = 2πL. Integer L marks a Bragg point, half-integer L is anti-Bragg.

One layer scatters with amplitude F per surface cell, in electrons. A plane at height z_j within the layer enters F with the phase factor e^{iqz_j}. For wavelength λ, grazing angle α and intensity attenuation length Λ, the amplitude loss per layer is

ε = d/(Λ sin α), with sin α = qλ/4π.

The sum over one column of cells is 1/(1 − w), with w = exp(−iφ − ε). Without loss it becomes

C = 1/(1 − e^{−iφ}), |C|² = 1/[4 sin²(φ/2)].

In the kinematic calculation, which drops multiple scattering, the rod intensity per surface cell is I = |F|²|C|², in electrons squared, for small ε and away from Bragg points. A lossless slab, averaged over its thickness fringes, gives twice this value because it has two faces.

The lateral sum used the orthogonality relation that ∫₀¹ exp[2πih(n − n′)] dh is 1 for n = n′ and 0 otherwise. There n and n′ number the columns along a surface cell vector a₁, and Q∥·a₁ = 2πh. Different columns therefore do not interfere in an average over the in-plane Brillouin zone. From here on, h denotes a column height instead.

A thin plane with Z electrons per surface cell, treated as free, has reflection and transmission amplitudes

r = ig/(1 − ig), t = 1/(1 − ig), g = 4πr_eZ/(qA_c),

where r_e is the classical electron radius. Adding all planes once gives the kinematic reflectivity, the reflected fraction of the incident beam:

R = [4πr_e/(qA_c)]² |F|² / [4 sin²(qd/2)].  (3)

**Where multiple scattering takes over**

Take a Bragg point at which all planes of a layer scatter in phase, such as L = 2 in the worked case below. Close to it, one layer made of thin planes has reflection amplitude iG and transmission 1 + iG to first order, where G = 4πr_e|F|/(qA_c). Adding one layer on top of a semi-infinite crystal leaves the same crystal, so its reflection amplitude r obeys

r = iG + (1 + iG)² B/(1 − iGB),  B = r e^{−ix}.

B is the wave returned from below after the phase of one layer, and the denominator sums repeated reflections between the top layer and the rest. Loss is ignored, and x is the phase distance from the Bragg point. To first order in G and x,

r = iG + r(1 + 2iG − ix) + iGr².

Cancel r, divide by i, and set y = x − 2G:

Gr² − yr + G = 0.

The shift 2G is refraction: the Bragg condition moves to larger q. For |y| > 2G the root with |r| < 1 applies. Writing the equation as r = G/y + (G/y)r² and iterating once gives r ≈ (G/y)(1 + G²/y²). Relative to the kinematic value G²/x²,

R/R_kin ≈ (x/y)²(1 + 2G²/y²).  (4)

For |y| < 2G the roots form a complex-conjugate pair with product 1, so |r| = 1 and the crystal reflects totally. Here the kinematic law thus requires |x| ≫ 2G as well as |x| ≫ ε. Shift and width coincide only because the planes are thin and in phase. In general the half-width of the total-reflection range is 2G, set by |F|, while the shift is 2G₀, with G₀ obtained from G by putting the total number of electrons per cell in place of |F|. The condition is then |x| ≫ 2G₀. At L = 1 in the worked case below, |F| = 26 against 102 electrons, so the shift is about four times the half-width, and (4) does not apply unchanged.

**Growth of one partial layer**

Let a column of cells stand h layers above the reference surface. Its sum starts at n = −h instead of 0. Renumbering from its own top layer gives

Σ_{n=−h}^{∞} e^{−inφ} = e^{ihφ} C,

with the limit of vanishing loss understood. A raised column scatters as strongly as before, with a different phase. On the specular rod the columns add without further phases, so the amplitude per cell is

A = F C ⟨e^{ihφ}⟩,  (5)

where the brackets average over the surface.

In ideal layer-by-layer growth a fraction θ of the columns has h = 1 and the rest h = 0. Then

|1 − θ + θe^{iφ}|² = (1 − θ)² + θ² + 2θ(1 − θ) cos φ
 = 1 − 2θ(1 − θ)(1 − cos φ)
 = 1 − 4θ(1 − θ) sin²(φ/2).

The second line uses (1 − θ)² + θ² = 1 − 2θ(1 − θ). Multiplication by |F|²|C|² cancels the sine in the second term:

I(θ) = |F|² {1/[4 sin²(φ/2)] − θ(1 − θ)}.  (6)

In the lossless kinematic law the drop, measured in units of |F|², is the same everywhere on the rod. Close to a Bragg point loss and multiple scattering change it. The relative drop, 4θ(1 − θ) sin²(φ/2), is largest at anti-Bragg, where

I(θ) = |F|²(1/2 − θ)².

This starts at |F|²/4, vanishes at half coverage and recovers when the layer is complete. At a constant growth rate there is one oscillation per layer.

The missing intensity is not lost. Every column has the squared amplitude |F|²|C|² whatever its height. By the orthogonality used for the lateral sum, the zone average of the total intensity per cell equals the mean of these squares. If F is constant across the zone, this total does not depend on θ, and the diffuse part is

I_diffuse = |F|² θ(1 − θ).

The arrangement of the islands decides where in the zone this intensity appears, but not its sum. A detector that accepts a fraction p of it records

|F|² {1/[4 sin²(φ/2)] − (1 − p)θ(1 − θ)},

and at anti-Bragg its minimum is p|F|²/4 instead of zero.

Equation (6) and the diffuse sum were tested on 64 × 64 columns, of which 1229 chosen at random carried an extra cell, so that θ = 0.300 and θ(1 − θ) = 0.210. With a loss of 10⁻⁴ per layer and at L = 0.4, 0.5 and 0.8, both parts agreed with the formulas to within 0.001 in units of |F|².

**Roughness over several layers**

A simple rough surface has column heights h = 0, 1, 2, … with probabilities (1 − β)β^h, where 0 ≤ β < 1. The occupancy of layer h is the probability of reaching at least that height, which is β^h. The average in (5) is a geometric series:

⟨e^{ihφ}⟩ = (1 − β)/(1 − βe^{iφ}).

The specular intensity is therefore multiplied by

(1 − β)²/(1 + β² − 2β cos φ).  (7)

This factor is 1 at a Bragg point and falls to [(1 − β)/(1 + β)]² at anti-Bragg. For the width of the surface, the series gives ⟨h⟩ = β/(1 − β) and ⟨h(h − 1)⟩ = 2β²/(1 − β)². The variance is ⟨h(h − 1)⟩ + ⟨h⟩ − ⟨h⟩² = β/(1 − β)², so the rms height is d√β/(1 − β).

**Worked case: BaTiO₃(001)**

Consider cubic BaTiO₃ growing on itself near 1000 K in whole unit cells. The cell has a BaO plane with 56 + 8 = 64 electrons and, d/2 above it, a TiO₂ plane with 22 + 16 = 38. Hence

F = 64 + 38e^{iφ/2}.

The inputs are d = 0.40 nm, A_c = 0.16 nm², photon energy 20 keV (λ = 0.0620 nm), Λ = 80 µm and a flux of 10¹² photons/s.

At L = 0.5:

q = π/(0.40 nm) = 7.854 nm⁻¹,
sin α = 7.854 × 0.0620/(4π) = 0.0387,  α = 2.22°,
ε = 0.40/(80 000 × 0.0387) = 1.29 × 10⁻⁴.

About 7700 layers lie within the depth d/ε. The phase between the two planes is π/2, so |F|² = 64² + 38² = 5540. The prefactor in (3) is

[4π × 2.818 × 10⁻⁶/(7.854 × 0.16)]² = 7.94 × 10⁻¹⁰,

and

R = 7.94 × 10⁻¹⁰ × 5540 × 0.25 = 1.10 × 10⁻⁶,

or 1.1 × 10⁶ photons/s.

To measure the error of (3), the reflectivity was also computed by adding the planes one at a time, from the bottom up, with the full r and t of each plane and all repeated specular reflections. The crystal was 10/ε layers deep. The wave from the lower face then still shifts the ratio by up to 10⁻⁴: at L = 0.5 the value is 1.0025 at this depth and 1.0026 for a semi-infinite crystal. The loss was placed between the planes and the plane amplitudes were kept real; imaginary atomic amplitudes, discussed below, would change the first two ratios by about 2 %. The last column gives this result divided by (3).

L | |F|² | R from (3) | ratio
0.5 | 5540 | 1.10 × 10⁻⁶ | 1.003
1.5 | 5540 | 1.22 × 10⁻⁷ | 0.999
1.9 | 10166 | 1.46 × 10⁻⁶ | 0.995
1.99 | 10402 | 1.32 × 10⁻⁴ | 0.956
1.999 | 10404 | 1.31 × 10⁻² | 0.674

The first two rows have equal |F|² and equal sine factors. Their ninefold difference in R comes from the prefactor 1/q². The table treats every plane as thin and counts all its electrons. In a real crystal the finite size of the electron clouds makes |F|² fall along the rod, so R decreases faster than shown here. An estimate is given below.

Equation (4) accounts for the last row. There x = −0.00628 and G = 7.19 × 10⁻⁴, so y = −0.00772. The refraction factor (x/y)² is 0.662, and multiple reflection raises it by 1.7 % to 0.674. Relative to the full specular calculation, the kinematic law is thus about 5 % too high at 0.01 in L below this Bragg point, and about 50 % too high at 0.001 below it. Just above the range of total reflection, y is positive and smaller than x, so the ratio exceeds 1 and the kinematic law is too low instead.

During growth at L = 0.5, equation (6) gives:

θ = 0: 0.25|F|², 1.10 × 10⁶ photons/s
θ = 0.25: 0.0625|F|², 2.75 × 10⁵ photons/s
θ = 0.5: zero
θ = 0.75: 0.0625|F|², 2.75 × 10⁵ photons/s
θ = 1: 0.25|F|², 1.10 × 10⁶ photons/s

At L = 0.9 the same crystal goes from 2.618|F|² to 2.368|F|² at half coverage. The drop is again 0.25|F|², but now 9.5 % of the starting value.

**Effects outside the ideal formula**

The following changes are relative to the ideal flat-surface intensity at L = 0.5, with one effect altered at a time.

Loss between layers, with F held fixed, changes it by +0.013 %. At anti-Bragg the column sum is 1/(1 + e^{−ε}) ≈ 1/2 + ε/4, whose square is larger than 1/4 by the fraction ε. This loss makes the cancellation between layers slightly less complete. Loss within a layer, neglected in F, has an effect of the same order in ε, so only the small size of the change is meaningful.

Electron clouds have a finite size, so f falls below Z as q grows. For an estimate, take neutral atoms with the Molière screening function

χ(s) = 0.10e^{−6s} + 0.55e^{−1.2s} + 0.35e^{−0.3s},

where s = r/a, a = 0.8853a₀Z^{−1/3}, and a₀ is the Bohr radius. Poisson's equation gives the electron density Zχ″/(4πa²r), and its spherical Fourier transform is

f = Z ∫₀^∞ χ″(s) sin(qas)/(qa) ds.

The intensity falls by about 11 % at L = 0.5. The same formula gives a fall of about 43 % at L = 1.5 and 55 % near L = 2, so the tabulated R at larger L is well above that of a real crystal. The screening model overstates the fall somewhat: self-consistent neutral-atom densities give about 9 %, 39 % and 53 % at L = 0.5, 1.5 and 2. Ionic charge transfer is not included.

Absorption inside the atoms adds an imaginary part to their amplitudes, with total size f″ per cell. It gives the refractive index an imaginary part of size r_eλ²f″/(2πV), where V = A_cd. The intensity attenuation rate is 4π/λ times this:

1/Λ = 2r_eλf″/V.

If all attenuation is absorption, f″ = 2.3 electrons. To first order it changes |F|² by at most the fraction 2f″/|F| = 6 %. The photon energy of 20 keV also lies below the K edge of barium, near 37 keV, so the free-electron response assumed in (3) does not hold for the two innermost electrons of Ba. The resulting real dispersion correction is not estimated.

Gaussian thermal displacements of rms size u along z multiply the mean amplitude by exp(−q²u²/2) and the intensity by exp(−q²u²). For a rough u = 0.015 nm the change is −1.4 %.

If the top cell moves outwards by δ, its factor 1 becomes e^{iqδ}, and the column sum becomes C + e^{iqδ} − 1. For an assumed δ = 0.01 nm the intensity changes by +1.2 %.

Roughness with β = 0.1, an rms height of 0.14 nm, gives (0.9/1.1)² = 0.669, a change of −33 %. It is the largest effect listed, although the surface width is well below one cell.

The form factor, f″ and equal thermal motion act through F, which is common to all cells. They alter the count rate but cancel in I(θ)/I(0) of the rod itself. Thermal motion also produces diffuse scattering from all illuminated layers, about 1/(2ε) in number. For independently vibrating atoms with u = 0.015 nm, its sum over the zone is more than a hundred times the anti-Bragg rod intensity. The part that enters the detector is a background that does not cancel in the ratio and fills the zero at half coverage. Roughness and relaxation act on the column sum. They also cancel if every column has the same relaxed top cell and new cells are placed independently of the existing heights. If new cells fill the lowest sites first, for example, roughness does not cancel.

**Comparison with a real growth experiment**

The lattice spacing, temperature, photon energy and flux are rough assumed values. The attenuation length is likewise rough, but the ideal anti-Bragg intensity hardly depends on it. The case also assumes growth on BaTiO₃ itself. If the film grows on another oxide, the substrate and film have different F and d, their column sums must be added with the proper interface phase, and (6) does not apply unchanged. Real surfaces also break the assumption of a single incomplete layer. For the static roughness taken above, this lowers the starting count rate from 1.1 × 10⁶ to about 7.4 × 10⁵ photons/s. Choosing L = 0.5 to follow coverage is sound under stated conditions: growth proceeds in whole cells, only one layer is incomplete at a time, the signal is followed from a known coverage, the detector rejects most diffuse scattering from the islands, the background from the bulk is subtracted, and the count rate is high enough for the time resolution required. The known start is needed because θ and 1 − θ give the same intensity. If two layers with coverages θ₁ and θ₂ are incomplete together, the amplitude at L = 0.5 is F(1/2 − θ₁ + θ₂), which does not give the total coverage θ₁ + θ₂. The remaining values for this case are in the numerical output.

Calculated quantities

```
layer spacing d = 0.40 nm
photon energy = 20.0 keV
wavelength = 0.06199 nm
attenuation length = 80 um
incident flux = 1.0e+12 photons/s
classical electron radius = 2.8179e-06 nm
electrons per cell: BaO 64, TiO2 38
slab fringe average / rod = 2.0000
L=0.5: q = 7.8540 nm^-1
L=0.5: grazing angle = 2.220 deg
L=0.5: loss per layer eps = 1.290e-04
L=0.5: layers in 1/eps = 7749
L=0.5: reflectivity per electron^2 = 7.9408e-10
Rod: L, |F|^2 (el^2), 1/(4 sin^2), R, counts/s, R_multiple/R
  0.500   5540.0      0.2500 1.100e-06 1.100e+06 1.0025
  1.500   5540.0      0.2500 1.222e-07 1.222e+05 0.9991
  1.900  10165.9      2.6180 1.464e-06 1.464e+06 0.9952
  1.990  10401.6    253.3863 1.321e-04 1.321e+08 0.9558
  1.999  10404.0  25330.3792 1.309e-02 1.309e+10 0.6739
Growth: theta, I/|F|^2 at L=0.5, counts/s, I/|F|^2 at L=0.9
  0.00 0.2500 1.100e+06 2.6180
  0.25 0.0625 2.749e+05 2.4305
  0.50 0.0000 0.000e+00 2.3680
  0.75 0.0625 2.749e+05 2.4305
  1.00 0.2500 1.100e+06 2.6180
L=0.9: fractional dip at half cover = 0.0955
Neglected effects at L=0.5, relative change of intensity:
  absorption +0.0129 %
  multiple scattering, refraction +0.248 %
  form-factor fall (screened atoms) -10.6 %
  absorptive f'' per cell = 2.29 electrons
  f'' effect, first-order bound 6.2 %
  thermal motion, u = 0.015 nm: -1.38 %
  top-cell shift 0.010 nm: +1.23 %
  roughness beta = 0.10, rms height = 0.141 nm
  roughness change -33.1 %
```
